# Characters of Wigner rotation matrices and the triangle rule

## Problem

Let $\hbar=1$ and

$$D^j(\alpha,\beta,\gamma)=e^{-i\alpha J_z}e^{-i\beta J_y}e^{-i\gamma J_z},\qquad j=0,\tfrac12,1,\ldots$$

(a) Show that the character, the trace $\chi_j=\mathrm{Tr}\,D^j$, is

$$\chi_j(\omega)=\frac{\sin\left((2j+1)\omega/2\right)}{\sin(\omega/2)},\qquad \cos\frac{\omega}{2}=\cos\frac{\beta}{2}\cos\frac{\alpha+\gamma}{2}.$$

(b) Use orthogonality of the characters to find which total spins $j$ occur when spins $j_1$ and $j_2$ are combined, and how often.

## A tempting solution

Take part (a) as given. Every rotation in space is a turn by an angle between $0$ and $\pi$ about some axis, so it seems natural to average over $0\le\omega\le\pi$. With the weight $\sin^2(\omega/2)$, normalised on that interval, the multiplicity of $j$ would be

$$N_j^{\rm half}=\frac{2}{\pi}\int_0^\pi \sin^2\frac{\omega}{2}\,\chi_{j_1}\chi_{j_2}\chi_j\,d\omega .$$

Try two spins $1/2$, for which $\chi_{1/2}=2\cos(\omega/2)$. Since $4\sin^2(\omega/2)\cos^2(\omega/2)=\sin^2\omega$, and $\chi_0=1$, $\chi_1=1+2\cos\omega$,

$$N_0^{\rm half}=\frac2\pi\int_0^\pi\sin^2\omega\,d\omega=1,$$

$$N_1^{\rm half}=\frac2\pi\int_0^\pi\sin^2\omega\,(1+2\cos\omega)\,d\omega=1 .$$

The singlet and the triplet appear once each, as they should. Now ask for $j=1/2$. With $x=\omega/2$ and then $s=\sin x$,

$$N_{1/2}^{\rm half}=\frac{32}{\pi}\int_0^{\pi/2}\sin^2x\cos^3x\,dx=\frac{32}{\pi}\int_0^1 s^2(1-s^2)\,ds=\frac{64}{15\pi}\approx1.358 .$$

A multiplicity cannot be $1.358$.

## The fault

Together with an axis, the angle $\omega$ specifies a $2\times2$ spin matrix $U$, not merely a rotation in space. The matrices $U$ and $-U$ produce the same spatial rotation but act differently on half-integer spins. If $U$ has angle $\omega$, then $-U$ has angle $2\pi-\omega$, because $\cos(\omega/2)$ changes sign. The interval $[0,\pi]$ therefore keeps one member of each pair and discards the other, except at $\omega=\pi$, where both members have the same angle. That boundary contributes nothing to the integral.

The correct domain is the group SU(2) of unitary $2\times2$ matrices with unit determinant, with $0\le\omega\le2\pi$. In Euler angles, $0\le\alpha<2\pi$, $0\le\beta\le\pi$ and $0\le\gamma<4\pi$.

## Correct solution

### The angle

For spin $1/2$, $\mathbf J=\boldsymbol\sigma/2$. Since $\sigma_y^2=1$, the middle factor is $\cos(\beta/2)-i\sigma_y\sin(\beta/2)$, and multiplying the three factors gives

$$U=\begin{pmatrix}e^{-i(\alpha+\gamma)/2}\cos\frac\beta2&-e^{-i(\alpha-\gamma)/2}\sin\frac\beta2\\[2pt]e^{i(\alpha-\gamma)/2}\sin\frac\beta2&e^{i(\alpha+\gamma)/2}\cos\frac\beta2\end{pmatrix}.$$

Its trace is $2\cos(\beta/2)\cos((\alpha+\gamma)/2)$.

Unitarity and unit determinant force any SU(2) matrix into the form

$$U=\begin{pmatrix}a&-b^*\\b&a^*\end{pmatrix},\qquad |a|^2+|b|^2=1 .$$

Write $a=a_0-ia_3$ and $b=a_2-ia_1$ with real $a_0,\ldots,a_3$. Then $U=a_0-i\,\mathbf a\cdot\boldsymbol\sigma$ and $a_0^2+|\mathbf a|^2=1$. We may set $a_0=\cos(\omega/2)$ and $\mathbf a=\mathbf n\sin(\omega/2)$, with $\mathbf n$ a unit vector and $0\le\omega\le2\pi$. Because $(\mathbf n\cdot\boldsymbol\sigma)^2=1$,

$$U=\cos\frac\omega2-i\,\mathbf n\cdot\boldsymbol\sigma\sin\frac\omega2=e^{-i\omega\,\mathbf n\cdot\boldsymbol\sigma/2}.$$

The Pauli matrices are traceless, so $\mathrm{Tr}\,U=2\cos(\omega/2)$. Equating the two traces gives the stated relation for $\omega$.

### From spin 1/2 to spin $j$

For $j=0$, $D^0=1$. For $j>0$, consider $2j$ spins $1/2$ with $\mathbf J=\sum_k\boldsymbol\sigma^{(k)}/2$. Their symmetric states are labelled by the number of up spins, $0,1,\ldots,2j$, so there are $2j+1$ of them. The state with all spins up has $J_z=j$ and is annihilated by $J_+$. Repeated action of $J_-$ produces the other symmetric states, so this space carries spin $j$.

Operators on different spins commute. An exponential of $\mathbf J$ therefore factorises into one identical $2\times2$ matrix per spin, and on the symmetric states

$$D^j(U)=U\otimes U\otimes\cdots\otimes U .$$

Two consequences follow: $D^j(U_1U_2)=D^j(U_1)D^j(U_2)$, and $D^j(U)=e^{-i\omega\,\mathbf n\cdot\mathbf J}$ for the same $\omega$ and $\mathbf n$ as in spin $1/2$.

### The trace

The matrix $\mathbf n\cdot\boldsymbol\sigma$ is Hermitian with eigenvalues $\pm1$. Hence $\mathbf n\cdot\boldsymbol\sigma=V\sigma_zV^\dagger$, where the phase of $V$ can be chosen so that $\det V=1$. It follows that $U=Ve^{-i\omega\sigma_z/2}V^\dagger$ and

$$D^j(U)=D^j(V)\,e^{-i\omega J_z}\,D^j(V)^\dagger .$$

The trace is unchanged under cyclic permutation, so

$$\chi_j(\omega)=\sum_{m=-j}^{j}e^{-im\omega}.$$

Multiply by $e^{i\omega/2}-e^{-i\omega/2}=2i\sin(\omega/2)$. Neighbouring terms cancel:

$$2i\sin\frac\omega2\,\chi_j=\sum_{m=-j}^{j}\left[e^{-i(m-1/2)\omega}-e^{-i(m+1/2)\omega}\right]=e^{i(j+1/2)\omega}-e^{-i(j+1/2)\omega}.$$

The right side is $2i\sin((2j+1)\omega/2)$. Division by $2i\sin(\omega/2)$ proves (a) for $0<\omega<2\pi$.

At the endpoints the sum itself gives the limits. At $\omega=0$ each term is $1$, so $\chi_j=2j+1$, the dimension. At $\omega=2\pi$ each term is $(-1)^{2m}=(-1)^{2j}$, so $\chi_j=(-1)^{2j}(2j+1)$. More generally, replacing $\omega$ by $2\pi-\omega$ in the sum gives

$$\chi_j(2\pi-\omega)=(-1)^{2j}\chi_j(\omega),$$

which is the sign that the half range loses.

### The weight of each angle

An average over the group must not change when every $U$ is multiplied from the left by a fixed SU(2) matrix. The numbers $(a_0,a_1,a_2,a_3)$ are points on the unit sphere in four dimensions. Left multiplication acts linearly on them and preserves $a_0^2+|\mathbf a|^2=\det U$. It is thus an orthogonal map, and the volume on the sphere is an invariant weight.

With $x=\omega/2$, the point is $(\cos x,\mathbf n\sin x)$ and its squared line element is $dx^2+\sin^2x\,|d\mathbf n|^2$. If $\theta,\phi$ are the polar angles of $\mathbf n$, the volume element is

$$\sin^2x\,dx\,\sin\theta\,d\theta\,d\phi=\tfrac12\sin^2\frac\omega2\,d\omega\,\sin\theta\,d\theta\,d\phi .$$

The total volume is $4\pi\int_0^\pi\sin^2x\,dx=2\pi^2$. A character does not depend on $\mathbf n$, so we integrate over its directions, which gives $4\pi$, and divide by $2\pi^2$. The normalised weight is

$$\frac{4\pi}{2\pi^2}\cdot\frac12\sin^2\frac\omega2\,d\omega=\frac1\pi\sin^2\frac\omega2\,d\omega,\qquad0\le\omega\le2\pi .$$

### Orthogonality

Let $n=2j+1$ and $n'=2j'+1$, both positive integers. The weight cancels the two denominators, and $d\omega=2\,dx$:

$$\frac1\pi\int_0^{2\pi}\sin^2\frac\omega2\,\chi_j\chi_{j'}\,d\omega=\frac2\pi\int_0^\pi\sin nx\,\sin n'x\,dx$$

$$=\frac1\pi\int_0^\pi\left[\cos(n-n')x-\cos(n+n')x\right]dx=\delta_{jj'} .$$

The second cosine integrates to zero because $n+n'$ is a nonzero integer. The first does so unless $n=n'$, when it gives $\pi$.

### Which total spins occur

The matrices $D^{j_1}\otimes D^{j_2}$ are unitary. If they leave a subspace invariant, they also leave its orthogonal complement invariant, so the product space splits into irreducible parts. In each part, take a state with the largest eigenvalue $j$ of the total $J_z$. It is annihilated by $J_+$, and repeated action of $J_-$ builds a spin-$j$ multiplet. That multiplet is invariant under rotations, so it fills the irreducible part.

Let $N_j$ be the number of parts with spin $j$. The trace of a tensor product is the product of the traces, hence

$$\chi_{j_1}\chi_{j_2}=\sum_jN_j\chi_j .$$

Multiplying by one character and averaging selects its coefficient:

$$N_j=\frac1\pi\int_0^{2\pi}\sin^2\frac\omega2\,\chi_{j_1}\chi_{j_2}\chi_j\,d\omega .$$

Call the larger of the two spins $J$ and the smaller $k$. Use the closed form for $\chi_J$ and the sum for $\chi_k$, pairing $m$ with $-m$ to replace the exponential by a cosine:

$$\sin\frac\omega2\,\chi_J\chi_k=\sum_{m=-k}^{k}\cos(m\omega)\,\sin\frac{(2J+1)\omega}{2}.$$

Each term equals half the sum of two sines, with frequencies $(2J+1)/2+m$ and $(2J+1)/2-m$. Relabelling $m\to-m$ in the second set makes the two sums equal, so

$$\sin\frac\omega2\,\chi_J\chi_k=\sum_{m=-k}^{k}\sin\frac{[2(J+m)+1]\omega}{2}.$$

The integers $2(J+m)+1$ are distinct, and the smallest is $2(J-k)+1\ge1$. This is why the closed form was used for the larger spin: a negative integer would have brought a minus sign and a cancellation. Inserting the sum into $N_j$ and using orthogonality,

$$N_j=\sum_{m=-k}^{k}\delta_{j,J+m}.$$

Therefore $N_j=1$ for

$$j=|j_1-j_2|,\ |j_1-j_2|+1,\ \ldots,\ j_1+j_2,$$

and $N_j=0$ otherwise. This is the triangle rule, including the condition that $j_1+j_2+j$ be an integer.

The partial success of the tempting solution is now explained. Under $\omega\to2\pi-\omega$ the integrand for $N_j$ acquires the factor $(-1)^{2(j_1+j_2+j)}$. If $j_1+j_2+j$ is an integer, the two halves of the range contribute equally, and the normalised half-range integral is correct. If it is half-integer, the halves cancel, and the half range misses the cancellation. For three spins $1/2$ the full integral is zero.

## Worked example

Take $j_1=1$, $j_2=3/2$ and Euler angles $\alpha=40^\circ$, $\beta=70^\circ$, $\gamma=100^\circ$. Then

$$c=\cos\frac\omega2=\cos35^\circ\cos70^\circ=0.280166,\qquad\omega=147.46^\circ .$$

The sums over $m$ give $\chi_1=1+2\cos\omega=4c^2-1$ and $\chi_{3/2}=2\cos(\omega/2)+2\cos(3\omega/2)=8c^3-4c$. Thus

$$\chi_1=-0.6860,\qquad\chi_{3/2}=-0.9447,\qquad\chi_1\chi_{3/2}=0.6481 .$$

The triangle rule allows $j=1/2,3/2,5/2$. Their characters add up to the same value:

$$0.5603-0.9447+1.0325=0.6481 .$$

Adding $360^\circ$ to $\gamma$ leaves the spatial rotation unchanged but moves $\omega$ to $212.54^\circ$. The character for spin $1$ stays at $-0.6860$, while that for spin $3/2$ becomes $+0.9447$.

The multiplicities can be seen in a spectrum. Couple the spins by $H=A\,\mathbf J_1\cdot\mathbf J_2$, with dimensionless spins and the chosen value $A=0.010$ eV. Squaring $\mathbf J=\mathbf J_1+\mathbf J_2$ gives

$$E_j=\frac A2\left[j(j+1)-j_1(j_1+1)-j_2(j_2+1)\right]=\frac A2\left[j(j+1)-5.75\right].$$

- For $j=1/2$: $E=0.005\,(0.75-5.75)=-0.025$ eV, with 2 states.
- For $j=3/2$: $E=0.005\,(3.75-5.75)=-0.010$ eV, with 4 states.
- For $j=5/2$: $E=0.005\,(8.75-5.75)=0.015$ eV, with 6 states.

The count is $2+4+6=12=3\times4$, the dimension of the product space. The grouping into these multiplets relies on $H$ commuting with joint rotations of both spins. A term that singles out a direction in space removes that guarantee. The numerical check obtains the same levels and degeneracies by diagonalising the $12\times12$ matrix.

## Computed values

```
Euler angles alpha, beta, gamma: 40.0 70.0 100.0 degree
cos(omega/2): 0.280166 (dimensionless)
class angle omega: 147.4597 degree
j1, j2: 1.0, 1.5 (dimensionless)
character of j1 from matrix trace: -0.686027 (dimensionless)
character of j2 from matrix trace: -0.944737 (dimensionless)
product of characters: 0.648115 (dimensionless)
character of j = 0.5: 0.560333 (dimensionless)
character of j = 1.5: -0.944737 (dimensionless)
character of j = 2.5: 1.032518 (dimensionless)
sum of component characters: 0.648115 (dimensionless)
omega after adding 360 degree to gamma: 212.5403 degree
j1 character after that shift: -0.686027 (dimensionless)
j2 character after that shift: 0.944737 (dimensionless)
multiplicity integral for j = 0.0: 0.000000 (absolute value)
multiplicity integral for j = 0.5: 1.000000 (absolute value)
multiplicity integral for j = 1.0: 0.000000 (absolute value)
multiplicity integral for j = 1.5: 1.000000 (absolute value)
multiplicity integral for j = 2.0: 0.000000 (absolute value)
multiplicity integral for j = 2.5: 1.000000 (absolute value)
multiplicity integral for j = 3.0: 0.000000 (absolute value)
multiplicity integral for j = 3.5: 0.000000 (absolute value)
three spins 1/2, half-range integral: 1.358122 (dimensionless)
three spins 1/2, full-range integral: 0.000000 (absolute value)
coupling A: 0.010 eV
level j = 0.5: energy -0.025000 eV, degeneracy 2
level j = 1.5: energy -0.010000 eV, degeneracy 4
level j = 2.5: energy 0.015000 eV, degeneracy 6
number of product states: 12
triangle-rule cases tested: 250
largest trace-formula error: 1.2e-14 (dimensionless)
largest orthogonality error: 8.9e-16 (dimensionless)
largest triangle-integral error: 2.7e-15 (dimensionless)
```
